Exponentially fitted fluxes for dopant diffusion across a Si/SiGe segregation potential

**1. Definitions and conventions**

A dopant of concentration C(x,t) diffuses in one dimension. Its energy in the host, U(x), differs between Si and SiGe; this difference drives segregation. Write ψ = U/kT. The dopant is dilute, the temperature is uniform, and U and the diffusivity D(x) > 0 do not depend on C or t. The reduced chemical potential is then μ = ln C + ψ, up to a constant, and the flux, positive towards larger x, is

J = −D C μ′ = −D(C′ + Cψ′).

Conservation requires ∂C/∂t = −∂J/∂x. Both ends are closed, J = 0.

The mesh has nodes x_0 < x_1 < … < x_N with arbitrary spacings h_i = x_{i+1} − x_i. Node i owns the volume V_i (per unit area) reaching halfway to its neighbours:

V_i = (h_{i−1} + h_i)/2 inside, V_0 = h_0/2, V_N = h_{N−1}/2.

J_i is the flux on the edge from node i to node j = i+1. Two further definitions are

φ = ψ − ln D, B(z) = z/(e^z − 1), B(0) = 1.

In ln D, D is a number in a fixed unit, here nm²/s. Another unit shifts φ by a constant, and only differences of φ will enter. B is positive for every finite z.

The scheme is

J_i = [B(φ_j − φ_i) D_i C_i − B(φ_i − φ_j) D_j C_j]/h_i. (1)

For finite ψ, this flux vanishes on every edge, whatever the mesh, if and only if C_i = A exp(−ψ_i) with one constant A. The statement holds in real arithmetic; in floating point the zero is reached to rounding, as long as the exponentials do not overflow (section 5).

**2. Derivation of the edge flux**

Let u = C e^{ψ}. Then u′ = e^{ψ}(C′ + Cψ′), so

J = −D e^{−ψ} u′.

Since e^{φ} = e^{ψ}/D, this is J e^{φ} = −u′. Take J constant along the edge and integrate from x_i to x_j:

J_i R_i = u_i − u_j, R_i = ∫ e^{φ} dx. (2)

R_i is a diffusion resistance. Now let ψ and ln D be linear on the edge, so that φ is linear too. With δ = φ_j − φ_i and s the distance from node i,

R_i = ∫₀^h e^{φ_i + δs/h} ds = h e^{φ_i}(e^δ − 1)/δ = h e^{φ_i}/B(δ).

Inserting this in (2) gives

J_i = (B(δ)/h)[e^{ψ_i−φ_i} C_i − e^{ψ_j−φ_i} C_j].

The first exponential is D_i, by the definition of φ. The second is e^{ψ_j−φ_j} e^{φ_j−φ_i} = D_j e^δ. Finally,

B(δ)e^δ = δe^δ/(e^δ − 1) = δ/(1 − e^{−δ}) = (−δ)/(e^{−δ} − 1) = B(−δ), (3)

which turns the expression into (1).

Formula (1) is therefore the solution of the steady flux equation on an edge with linear ψ and ln D. This was tested with h = 1.3 nm, ψ running from 0.3 to −2.1, D from 0.02 to 0.005 nm²/s, and end concentrations 1 and 4 in arbitrary units. Integrating C′ = −J/D − Cψ′ from the left value, with J from (1), reached the right value with a relative error of 9×10⁻¹¹.

Two limits show what the weights do. Let D be constant and Δ = ψ_j − ψ_i. For small Δ, B(±Δ) ≈ 1 ∓ Δ/2, and

J_i ≈ −D[(C_j − C_i)/h + (Δ/h)(C_i + C_j)/2],

the central difference. For large positive Δ, B(Δ) → 0 and B(−Δ) → Δ, so J_i → −DΔC_j/h. This is pure drift down the potential, with the concentration taken from the node that the dopant leaves. The weights pass from one form to the other without a switch.

**3. Zero flux at equilibrium**

Put C_i = A e^{−ψ_i}. Then D_i C_i = A e^{−φ_i}, and by (3) the second term of (1) is

B(−δ) A e^{−φ_j}/h = B(δ) e^δ A e^{−φ_i−δ}/h = B(δ) A e^{−φ_i}/h,

which equals the first term. The spacing is a common factor, and no smallness of h or δ was used.

For the converse, J_i = 0 gives

C_j/C_i = [B(δ)/B(−δ)] D_i/D_j = e^{−δ} D_i/D_j.

Because δ = ψ_j − ψ_i − ln(D_j/D_i), the diffusivities cancel and C_j/C_i = exp(ψ_i − ψ_j). Going from edge to edge gives the Boltzmann profile with a single A.

A suitable numerical measure is |J_i| divided by the sum of the two opposing terms of (1). Over 300 random meshes of 3 to 59 nodes, with independent nodal values of ψ between −20 and 20 and of ln D between −3 and 3, the largest such residual was 3.5×10⁻¹⁵.

The theorem fixes ratios of nodal values, not A. In a closed system with dose Q,

A_h = Q/Σ V_i e^{−ψ_i}, whereas A = Q/∫ e^{−ψ} dx in the continuum.

The sum is a trapezoidal rule, so A_h carries its quadrature error. A mesh can give zero flux to rounding and still misjudge the equilibrium level. If no node falls inside a thin layer, the sampled ψ contains no layer at all, and the zero flux belongs to the wrong problem.

For comparison, the central flux with edge diffusivity D̄ is

J_i = (D̄/h)[(1 − Δ/2)C_i − (1 + Δ/2)C_j].

Its zero is at C_j/C_i = (1 − Δ/2)/(1 + Δ/2) instead of e^{−Δ}. The logarithm of this ratio is −Δ − Δ³/12 − …, so the error is of third order in Δ: negligible on a fine mesh, but not when one edge spans the interface. For |Δ| > 2 the ratio is negative.

**4. Time step, conservation and positivity**

Write (1) as J_i = a_i C_i − b_i C_{i+1}, with

a_i = B(φ_{i+1} − φ_i)D_i/h_i, b_i = B(φ_i − φ_{i+1})D_{i+1}/h_i.

Backward Euler with step dt reads

V_i(C_i^new − C_i^old) + dt(J_i^new − J_{i−1}^new) = 0, (4)

with J_{−1} = J_N = 0. Summed over i, the fluxes cancel in pairs, so Σ V_i C_i is conserved.

Equation (4) is a tridiagonal system M C^new = V C^old. Column i of M holds V_i + dt(a_i + b_{i−1}) on the diagonal, −dt a_i below it and −dt b_{i−1} above it; coefficients outside the mesh are zero. Each column sums to V_i > 0. Let G be the diagonal of M and write M = (I − K)G. The entries of K are non-negative and its column sums are below one, so the series

M⁻¹ = G⁻¹(I + K + K² + …)

converges and has no negative entry. Hence C^new ≥ 0 whenever C^old ≥ 0, for any dt. This is a statement about stability and sign; accuracy still limits dt.

The central flux has a_i < 0 when Δ > 2 and b_i < 0 when Δ < −2. An off-diagonal entry of M is then positive, and to first order in dt the corresponding entry of M⁻¹ is negative: after a short enough step, a dopant pulse at one node makes the concentration at its neighbour across that edge negative.

The scheme also inherits the second law. Define

F/kT = Σ V_i C_i[ln(C_i/C_0) + ψ_i − 1],

where C_0 is a reference concentration. The derivative of each summand with respect to C_i is V_i μ_i, with μ_i = ln(C_i/C_0) + ψ_i, and the summand is convex in C_i. A convex function lies above its tangent at the new point, so

ΔF/kT ≤ Σ V_i μ_i^new(C_i^new − C_i^old) = −dt Σ J_i^new(μ_i^new − μ_{i+1}^new).

The last form follows from (4) by collecting the two appearances of each edge flux. By (2), J_i has the sign of u_i − u_{i+1}, which is also the sign of μ_i − μ_{i+1}. Every product is non-negative and F cannot rise.

The relaxation rates follow from the same structure. In terms of u the semi-discrete equations are V_i e^{−ψ_i} du_i/dt = −Σ(u_i − u_k)/R, summed over the neighbours k, with symmetric couplings. A mode decaying as e^{−λt} therefore has real λ. Multiplying by u_i and summing gives

λ Σ V_i e^{−ψ_i} u_i² = Σ_edges (u_i − u_{i+1})²/R_i.

So λ = 0 requires constant u, the Boltzmann profile, and all other modes decay.

**5. Pseudocode and cost**

Setup, for given nodes x, ψ and D:

    for each node i:  phi[i] = psi[i] - log(D[i])
    for each edge i:
        h = x[i+1] - x[i];  z = phi[i+1] - phi[i]
        a[i] = B(z)*D[i]/h;  b[i] = B(-z)*D[i+1]/h
        V[i] += h/2;  V[i+1] += h/2      (V starts at 0)

One time step:

    diag[i]  = V[i] + dt*(a[i] + b[i-1])  (missing terms 0)
    upper[i] = -dt*b[i]                   (row i, column i+1)
    lower[i] = -dt*a[i]                   (row i+1, column i)
    rhs[i]   = V[i]*C[i]
    C = tridiagonal_solve(lower, diag, upper, rhs)

Bernoulli function:

    B(z) = 1 if z == 0, else z/expm1(z)

Setup, memory and each step cost O(N). With fixed ψ, D and dt, the factors of M can be stored and reused.

The routine expm1 matters: forming e^z − 1 by subtraction loses relative accuracy of order ε/|z| for small z, ε being the machine precision. The unknown should remain C. Storing u = C e^{ψ} is algebraically equivalent but invites overflow when |ψ| is large. In double precision e^z overflows near z = 709; some libraries then stop with an error, and where infinity is returned B(z) becomes zero, one of the two opposing terms in (1) is lost, and the zero-flux theorem fails in the arithmetic in both directions.

**6. Accuracy and an abrupt interface**

When ψ and ln D are smooth and resolved, the scheme is of second order in h and of first order in dt. In the example of section 7, the differences between solutions on successively halved uniform meshes (0.5, 0.25, 0.125 nm, at dt = 20 s) fell by a factor 4.01. Those between successively halved time steps (20, 10, 5 s, at h = 0.25 nm) fell by 2.00.

An abrupt interface in the middle of an edge behaves differently. Its true resistance is (h/2)(e^{φ_i} + e^{φ_j}), while (1) uses h(e^{φ_j} − e^{φ_i})/δ. Taking out the common factor h e^{(φ_i+φ_j)/2}, these are cosh(δ/2) and sinh(δ/2)/(δ/2). They differ by about δ²/12 for small δ. Since δ does not shrink with h, the resistance error is proportional to h: one order is lost, except when δ happens to vanish.

A solvable case measures this. Two half-spaces with diffusivities D_L and D_R meet at x = 0, where equilibrium imposes C_R = mC_L. Start from uniform C_0 and try

C = C_0 + A_L erfc(|x|/2√(D_L t)) on the left,
C = C_0 + A_R erfc(|x|/2√(D_R t)) on the right.

Each satisfies its diffusion equation. At the interface the slopes are +A_L/√(πD_L t) and −A_R/√(πD_R t), so the fluxes are −A_L√(D_L/πt) and +A_R√(D_R/πt). Their equality gives A_R = −rA_L with r = √(D_L/D_R). The segregation condition becomes

C_0 − rA_L = m(C_0 + A_L),

and therefore

A_L = −C_0(m − 1)/(m + r), A_R = rC_0(m − 1)/(m + r).

For m > 1 the right side fills and the left side empties, although C was uniform at the start.

With m = e³, D_L = 0.02 nm²/s, D_R = D_L/3 and t = 600 s, the largest error of the scheme, relative to the highest concentration, was 2.33×10⁻³ at h = 0.2 nm and 1.16×10⁻³ at 0.1 nm. That is first order. Time was integrated by a matrix exponential here, so no time-step error enters.

The resistance error can be removed by using the true R_i in (2), with a_i = e^{ψ_i}/R_i and b_i = e^{ψ_j}/R_i. With the interface at the edge midpoint this restores second order: the errors become 9.3×10⁻⁵ and 2.3×10⁻⁵. With the interface a quarter of the way along the edge, one volume V_i straddles it and the scheme stays of first order, with errors of 1.3×10⁻² and 6.3×10⁻³. Any positive R_i preserves the zero-flux theorem, because R_i divides a difference that is already zero.

**7. Worked example: boron around a SiGe layer**

The structure is 50 nm Si, 10 nm Si₀.₈Ge₀.₂ and 20 nm Si cap, with boron initially uniform at 5×10¹⁷ cm⁻³. It is annealed at 850 °C for 1800 s. The Ge profile, divided by its nominal value, is

s(x) = ½[erf((x − 50)/(√2σ)) − erf((x − 60)/(√2σ))], x in nm, σ = 1 nm.

Both ψ and ln D are linear in s. The boron energy is lower by 0.10 eV in the alloy, and D falls from 0.02 nm²/s in Si (2×10⁻¹⁶ cm²/s) to 0.01 nm²/s. With kT = 0.09679 eV, ψ = −1.0332 in the alloy and the equilibrium ratio is e^{1.0332} = 2.81.

*One edge by hand.* On a uniform 4 nm mesh the edge from 48 to 52 nm spans nearly the whole interface. Its data are

ψ = −0.02351 and −1.00971,
D = 0.019687 and 0.010159 nm²/s,
δ = −0.98620 − ln(0.010159/0.019687) = −0.3246,
B(δ) = 1.17106, B(−δ) = 0.84647.

The Boltzmann concentrations are 4.21911×10¹⁷ and 1.13115×10¹⁸ cm⁻³. Since 1 nm/s = 10⁻⁷ cm/s, the two terms of (1) are

1.17106 × 0.019687 × 4.21911×10¹⁷/4 × 10⁻⁷ = 2.432×10⁸ cm⁻² s⁻¹,
0.84647 × 0.010159 × 1.13115×10¹⁸/4 × 10⁻⁷ = 2.432×10⁸ cm⁻² s⁻¹.

They cancel. The central flux, with the arithmetic mean of D, gives 2.1×10⁷ cm⁻² s⁻¹ into the alloy for the same equilibrium values, about 9 % of either term. It would vanish at a concentration ratio of 2.95 across this edge instead of 2.68.

*Equilibrium on three meshes.* The largest residual of the fitted flux is 2×10⁻¹⁶ on the 4 nm mesh and 3×10⁻¹⁶ both on a 0.25 nm mesh and on a random mesh of 25 nodes. The central residuals are 4.7×10⁻², 4.4×10⁻⁵ and 3.5×10⁻². The amplitude A_h nevertheless differs from the continuum value by 0.04 % on the 4 nm mesh and 0.16 % on the random one, which is the quadrature error of section 3.

*The anneal.* With h = 0.25 nm and dt = 5 s, the concentrations in 10¹⁷ cm⁻³ are:

    x (nm)      0     45     50     55     60     65     80
    1800 s    5.00   3.88   5.17   7.69   5.17   3.88   4.92
    equil.    4.12   4.12   6.91  11.58   6.91   4.12   4.12

Boron has moved uphill in concentration, from Si into the alloy. The lowest value, 3.5×10¹⁷ cm⁻³ near 48 and 62 nm, lies below the final equilibrium level of Si: the nearby Si is drained first and is refilled later from farther away. Between 50 and 60 nm the layer has gained 2.42×10¹¹ cm⁻², or 42 % of the equilibrium gain of 5.75×10¹¹ cm⁻². By then 60 % of the available free-energy drop has occurred.

The slowest relaxation time is 9.6 h. A plain Si slab of the same length L = 80 nm has the slowest mode cos(πx/L), with decay time L²/(π²D) = 6400/(9.87 × 0.02) s ≈ 9.0 h. The long time is thus essentially that of diffusion across the whole structure. An anneal of 30 min is far from equilibrium: the concentration at the layer centre is only 1.5 times that in the distant Si, not 2.81 times. The interface itself is already close to local equilibrium. Extrapolating the profile to 50 nm from both sides, from outside the graded region, gives a ratio of 2.7 to 2.9 with quadratic fits and 2.5 to 2.7 with linear ones, depending on the fitting window. The quantity u = C e^{ψ}, constant at equilibrium, falls by about 8 % between 49 and 51 nm, as it must to carry the flux.

A separate calculation on the same mesh used R_i from quadrature of e^{ψ}/D over the actual profile and a matrix exponential in time. The two profiles differ by at most 4×10⁻⁴ of the starting concentration. Halving the mesh changes the layer's dose gain by 0.07 %, and halving the time step changes it by 0.03 %.

**8. The model beside a real layer**

The parameters are round, illustrative values for boron, which favours SiGe over Si and diffuses more slowly in it. The segregation energy and the twofold drop of D are not fitted to measurements, so the numbers of section 7 are not predictions for Si₀.₈Ge₀.₂. The following reruns change one assumption at a time; the percentages are changes of the concentration at the layer centre and of the dose gain.

- A segregation energy 20 % weaker: −7.2 % and −20 %.
- Ge interdiffusion, with a rough D of 2×10⁻⁴ nm²/s and the final interface width of 1.31 nm used throughout: +1.0 % and −4.7 %.
- A perfectly absorbing outer surface, C = 0 at 80 nm: −0.2 % and −1.3 %.
- Dopant charge, with local neutrality and a rough n_i = 3×10¹⁸ cm⁻³ in both materials: +0.1 % and −1.0 %. The sign is not meaningful: with the intrinsic levels of the two materials aligned, Poisson's equation in place of neutrality shifts the dose-gain change by about +2.5 percentage points, and an n_i twice as large in the alloy shifts it by about +5. The small size is not general either. Suppose the intrinsic level lies 0.07 eV higher in the alloy, a rough value, while 0.10 eV remains the segregation energy between neutral bulk materials. Poisson's equation then makes the dose gain 27 % lower than in the fixed-potential model, or 20 % lower with the doubled n_i, mainly because the bands bend over a few Debye lengths on both sides of each interface, which weakens the potential step that the acceptor sees there. Layers of 20 and 30 nm, whose centres do settle to the bulk value, still lose 19 % and 18 % with the same n_i in both materials; the rest of the 27 % arises because the 10 nm layer is only about three Debye lengths thick.

Among the four listed reruns, that of the segregation energy matters most, and its effect is far larger than the changes found on halving the mesh or the time step. The alignment of the intrinsic levels can matter as much.

The charge correction grows with doping. Ionized acceptors raise the hole density to

p/n_i = y + √(1 + y²), y = C/(2n_i),

by local neutrality and np = n_i². Neutrality is a rough assumption at this interface: the Debye length is about 3 nm at C = 5×10¹⁷ cm⁻³ and 2 nm at 10¹⁹ cm⁻³, more than the interface width of 1 nm. The electrostatic energy of the negative acceptor adds ln(p/n_i) to ψ, so equilibrium becomes C(p/n_i)e^{ψ} = constant. The rerun also took D proportional to p/n_i. At the layer centre p/n_i is 1.14. The small changes listed above refer to the 30 min anneal; at equilibrium, with 5×10¹⁷ cm⁻³ in Si, the ratio is already lowered from 2.81 to 2.49. At C = 10¹⁹ cm⁻³, y = 1.67 and p/n_i = 3.6. In the limit C ≫ n_i, p ≈ C and C²e^{ψ}/n_i is constant. With the same n_i in both materials, the equilibrium ratio therefore falls from 2.81 to √2.81 = 1.68. The smaller band gap of SiGe raises n_i there and weakens this fall: if n_i were twice as large in the alloy, the ratio would be √(2 × 2.81) = 2.37. The fixed-potential model is then inadequate. The flux (1) can be kept, with ψ and D updated from C at each step, but the linear proofs of section 4 then cover each step with frozen coefficients, not the coupled free energy.

The model also assumes a coherent layer and no excess point defects. Strain relaxation would change both ψ and D. Excess interstitials, as after implantation, speed up boron; if they multiply D by the same constant everywhere, the profile is that of a proportionally longer anneal, because D and t then enter only as a product.

**9. Failure modes in an implementation**

- *Inconsistent weights.* If B is evaluated with differences of ψ while D_i and D_j remain in (1), the zero moves to C_j/C_i = e^{−Δ}D_i/D_j. The diffusivity contrast then poses as segregation; in the example it would double the concentration ratio across the interface. Either use φ, or use ψ with one common edge diffusivity.
- *Sign of ψ.* A favoured host has negative ψ. Reversing the sign still gives zero flux for the correspondingly reversed profile, so the residual test cannot detect it. The direction of dose transfer from a uniform start can.
- *Residual taken as accuracy.* A vanishing equilibrium flux says nothing about the transient error or about A_h. Those need mesh and time-step refinement.

The numerical output follows.

Values computed for the example and the checks

```
kT at 1123.15 K: 0.09679 eV
segregation energy 0.10 eV, psi in alloy -1.0332
equilibrium ratio alloy/Si: 2.8101
D in Si 0.02 nm^2/s, in alloy 0.01 nm^2/s
start 5.0e+17 cm^-3, anneal 1800 s
diffusion length sqrt(Dt) in Si: 6.00 nm
edge ODE end-value error (relative): 9.0e-11
worst residual, 300 rough random meshes: 3.5e-15
edge 48-52 nm: psi -0.02351, -1.00971
  D: 0.019687, 0.010159 nm^2/s
  phi difference -0.32459
  B(+), B(-): 1.17106, 0.84647
  equilibrium C: 4.21911e+17, 1.13115e+18 cm^-3
  rightward term 2.43176e+08 cm^-2 s^-1
  leftward term  2.43176e+08 cm^-2 s^-1
  central scheme false flux 2.111e+07 cm^-2 s^-1
  C ratio: Boltzmann 2.6810, central 2.9456
mesh: fitted residual, central residual, amplitude error %
  uniform 4 nm: 2.0e-16, 4.7e-02, 0.043
  uniform 0.25 nm: 3.1e-16, 4.4e-05, 0.000
  random 25 nodes: 3.2e-16, 3.5e-02, 0.157
abrupt-edge error, h=0.2 and 0.1 nm: 2.33e-03, 1.16e-03
error ratios on halving: h 4.01, dt 2.00
mesh step 0.25 nm, time step 5.0 s
relative dose error after anneal: 9.0e-15
largest gap to reference / start value: 4.2e-04
x (nm): C annealed, C equilibrium (1e17 cm^-3)
  0: 5.000, 4.121
  30: 4.960, 4.121
  45: 3.877, 4.121
  50: 5.167, 6.908
  55: 7.691, 11.581
  60: 5.167, 6.908
  65: 3.877, 4.121
  80: 4.920, 4.121
lowest C 3.472e+17 cm^-3 at 62.00 nm
layer centre 7.6907e+17 cm^-3, dose gain 2.4181e+11 cm^-2
equilibrium dose gain 5.7512e+11 cm^-2
free-energy drop completed: 59.8 %
slowest relaxation time: 34556 s = 9.60 h
n_i (rough) 3e+18 cm^-3, p/n_i at layer centre 1.136
Ge D (rough) 2e-04 nm^2/s, final width 1.311 nm
rerun: change of layer centre %, of dose gain %
  mesh halved: +0.004, +0.067
  time step halved: +0.014, +0.027
  dopant charge: +0.095, -0.963
  Ge interdiffusion: +0.968, -4.661
  energy 20% weaker: -7.231, -19.816
  absorbing surface: -0.188, -1.332
```
